# Becke weight derivatives in exchange-correlation gradients on atom-centred grids, part 1

(Sections cited here and not found follow in the second part.)

Translation symmetry ties the terms of the gradient to one another. On an atom-centred grid the computed exchange-correlation energy depends on the nuclear positions \(\mathbf R_B\) in three places: the basis functions sit on the nuclei, the quadrature points are carried by the nuclei, and the partition weights are built from distances to the nuclei. By the chain rule the derivative at fixed density matrix has one term for each, \(\mathbf T_B\) (basis), \(\mathbf M_B\) (point motion) and \(\mathbf W_B\) (weights). A common shift of basis and points leaves the integrand at each point unchanged, so \(\sum_B(\mathbf T_B+\mathbf M_B)=0\). A common shift of all nuclei with their points leaves each weight unchanged, so \(\sum_B\mathbf W_B=0\). A weight is a dimensionless function of ratios of lengths, so its derivative scales as one over a bond length \(L\), in a layer around a cell boundary whose thickness is proportional to \(L\) (for the Becke weights defined below, a two-atom weight falls from 0.9 to 0.1 over about \(0.3L\) on the bond axis). Hence, unless symmetry cancels the contributions of different boundaries (as on an atom at an inversion centre), the part of \(\mathbf W_B\) that comes from carrying the points of \(B\) through their own weight is of the order of the energy density in that layer times the boundary area, which contains no grid spacing and does not shrink as the grid is refined. The other part of \(\mathbf W_B\), the change of all weights at points held fixed, scales the same way atom by atom but cancels between atoms on fine grids, because the weights sum to one. What shrinks is the sum \(\mathbf G_B=\mathbf W_B+\mathbf M_B\), the grid response. The statement that weight derivatives matter on coarse grids is therefore a statement about \(\mathbf G_B\), or about the fixed-point part of \(\mathbf W_B\), and not about \(\mathbf W_B\) as defined here.

## The discretised energy

Hartree atomic units are used. The model is closed-shell Kohn–Sham theory with a GGA and real basis functions \(\chi_\mu\). With the symmetric density matrix \(D\),
\[ \rho=\sum_{\mu\nu}D_{\mu\nu}\chi_\mu\chi_\nu,\qquad \sigma=|\nabla\rho|^2,\qquad f=\rho\,\varepsilon_{xc}(\rho,\sigma), \]
and \(v_\rho=\partial f/\partial\rho\), \(v_\sigma=\partial f/\partial\sigma\). For \(N\) atoms the computed energy is
\[ E_{xc}=\sum_A Q_A[w_Af],\qquad Q_A[h]=\sum_g q_g\,h(\mathbf R_A+\mathbf s_g). \tag{1} \]
The offsets \(\mathbf s_g\) and volumes \(q_g\) are assumed independent of the geometry: the grids translate with their atoms and keep their orientation in space. The radial rule maps \(r=r_m(1+x)/(1-x)\), \(x=\cos\theta\), so that \(dr/dx=2r_m/(1-x)^2\) and \(|dx|=\sin\theta\,d\theta\), and samples \(\theta_i=i\pi/(n+1)\), \(i=1,\dots,n\), with equal spacing. With Lebedev weights \(\omega_j\) that sum to one,
\[ q_{ij}=4\pi r_i^2\,\omega_j\,\frac{\pi\sin\theta_i}{n+1}\,\frac{2r_m}{(1-x_i)^2}. \]
A grid is labelled (radial points, angular points) per atom.

The weights are the Becke weights without atomic size adjustment. With \(r_C=|\mathbf r-\mathbf R_C|\), \(\mathbf e_{CD}=\mathbf R_C-\mathbf R_D\), \(L_{CD}=|\mathbf e_{CD}|\) and \(p(x)=\tfrac32x-\tfrac12x^3\),
\[ \mu_{CD}=\frac{r_C-r_D}{L_{CD}},\quad p_1=p(\mu),\; p_2=p(p_1),\; p_3=p(p_2),\quad s(\mu)=\tfrac12(1-p_3), \]
\[ P_C=\prod_{D\ne C}s(\mu_{CD}),\qquad Z=\sum_CP_C,\qquad w_A=P_A/Z . \]
The triangle inequality gives \(|\mu|\le1\). Since \(p\) is odd, \(s(-\mu)=1-s(\mu)\) and \(s'\) is even. By construction \(\sum_Aw_A(\mathbf r)=1\) for each \(\mathbf r\) and each geometry.

## The three terms

Let \(\partial_B\) denote the derivative with respect to \(\mathbf R_B\) at fixed \(\mathbf r\), and \(\nabla\) the derivative with respect to \(\mathbf r\). A point of atom \(A\) moves when \(B=A\), so the total derivative of a quantity evaluated there is \(d_B=\partial_B+\delta_{AB}\nabla\). The product rule applied to (1), with \(\mathbf t_B=\partial_Bf\), gives
\[ \frac{dE_{xc}}{d\mathbf R_B}\Big|_D=\underbrace{\sum_AQ_A[w_A\mathbf t_B]}_{\mathbf T_B}+\underbrace{\sum_AQ_A[f\,d_Bw_A]}_{\mathbf W_B}+\underbrace{Q_B[w_B\nabla f]}_{\mathbf M_B}. \tag{2} \]
These are gradients; forces carry the opposite sign.

### Weight derivative

From \(p'(x)=\tfrac32(1-x^2)\) and three uses of the chain rule, with the prefactor \(-\tfrac12(\tfrac32)^3=-\tfrac{27}{16}\),
\[ s'(\mu)=-\tfrac{27}{16}(1-\mu^2)(1-p_1^2)(1-p_2^2). \tag{3} \]
With \(\mathbf u_C=(\mathbf r-\mathbf R_C)/r_C\) one has \(\partial_Cr_C=-\mathbf u_C\), \(\partial_CL_{CD}=\mathbf e_{CD}/L_{CD}\) and \(\partial_DL_{CD}=-\mathbf e_{CD}/L_{CD}\). The quotient rule gives \(\partial\mu=\partial(r_C-r_D)/L-\mu\,\partial L/L\), hence
\[ \partial_C\mu_{CD}=-\frac{\mathbf u_C}{L_{CD}}-\mu_{CD}\frac{\mathbf e_{CD}}{L_{CD}^2},\qquad \partial_D\mu_{CD}=\frac{\mathbf u_D}{L_{CD}}+\mu_{CD}\frac{\mathbf e_{CD}}{L_{CD}^2}, \tag{4} \]
and \(\partial_B\mu_{CD}=0\) for any third atom. The product rule for \(P_C\) and the quotient rule for \(w_A\) give
\[ \partial_BP_C=\sum_{D\ne C}s'(\mu_{CD})\,\partial_B\mu_{CD}\prod_{E\ne C,D}s(\mu_{CE}), \tag{5} \]
\[ \partial_Bw_A=\frac{\partial_BP_A}{Z}-\frac{P_A}{Z^2}\partial_BZ=\frac1Z\Big(\partial_BP_A-w_A\sum_C\partial_BP_C\Big). \tag{6} \]
For \(B\ne A\) the point stays and \(d_Bw_A=\partial_Bw_A\). For \(B=A\) the term \(\nabla w_A\) is needed. The weight depends on differences of positions, so shifting \(\mathbf r\) and all nuclei together gives \(\nabla w_A+\sum_B\partial_Bw_A=0\). Moving the terms with \(B\neq A\) to the other side,
\[ d_Aw_A=\partial_Aw_A+\nabla w_A=-\sum_{B\ne A}\partial_Bw_A . \tag{7} \]
Thus \(\sum_Bd_Bw_A=0\) point by point, and \(\sum_B\mathbf W_B=0\) on any grid.

### Basis term

A function on atom \(B\) depends on \(\mathbf r-\mathbf R_B\), so its derivative with respect to \(R_{B,k}\) is \(-\partial_k\chi_\mu\), where \(\partial_k\) is the spatial derivative. Define \(c_\mu=\sum_\nu D_{\mu\nu}\chi_\nu\) and \(c_\mu^{j}=\partial_jc_\mu=\sum_\nu D_{\mu\nu}\partial_j\chi_\nu\). Either factor in \(\chi_\mu\chi_\nu\) may lie on \(B\), and the symmetry of \(D\) makes the two contributions equal:
\[ \frac{\partial\rho}{\partial R_{B,k}}=-2\sum_{\mu\in B}\partial_k\chi_\mu\,c_\mu . \]
Nuclear and spatial derivatives commute, so applying \(\partial_j\) gives
\[ \frac{\partial(\partial_j\rho)}{\partial R_{B,k}}=-2\sum_{\mu\in B}\big(\partial_j\partial_k\chi_\mu\,c_\mu+\partial_k\chi_\mu\,c^j_\mu\big). \]
Since \(\delta\sigma=2\sum_j\partial_j\rho\,\delta(\partial_j\rho)\), the variation of the integrand is \(\delta f=v_\rho\delta\rho+\sum_ja_j\,\delta(\partial_j\rho)\) with \(a_j=2v_\sigma\partial_j\rho\). Collecting the factors of \(\partial_k\chi_\mu\) and of \(c_\mu\),
\[ t_{B,k}=-2\sum_{\mu\in B}\Big[\partial_k\chi_\mu\Big(v_\rho c_\mu+\sum_ja_jc^j_\mu\Big)+c_\mu\sum_ja_j\,\partial_j\partial_k\chi_\mu\Big]. \tag{8} \]

### Point motion

At fixed \(D\) the integrand also depends on differences \(\mathbf r-\mathbf R_B\), so the argument behind (7) gives \(\nabla f=-\sum_B\mathbf t_B\), and
\[ \mathbf M_A=-\sum_BQ_A[w_A\mathbf t_B]. \tag{9} \]
\(\mathbf M_A\) is minus the sum over \(B\) of what the points of atom \(A\) contribute to \(\mathbf T_B\). Summing over \(A\) gives \(\sum_B\mathbf T_B=-\sum_A\mathbf M_A\).

### The self-consistent gradient

For doubly occupied orbitals with coefficient vectors \(C_i\), \(D=2\sum_iC_iC_i^{\mathsf T}\). The Kohn–Sham matrix \(F=\partial E/\partial D\) must contain the derivative of the discrete sum (1),
\[ V_{\mu\nu}=\sum_AQ_A\Big[w_A\Big(v_\rho\chi_\mu\chi_\nu+\sum_ja_j\partial_j(\chi_\mu\chi_\nu)\Big)\Big], \]
on the same grid. At convergence \(FC_i=\epsilon_iSC_i\). The response of \(D\) contributes \(\sum F_{\mu\nu}\,dD_{\mu\nu}=4\sum_iC_i^{\mathsf T}F\,dC_i=4\sum_i\epsilon_iC_i^{\mathsf T}S\,dC_i\). Differentiating \(C_i^{\mathsf T}SC_i=1\) gives \(2C_i^{\mathsf T}S\,dC_i=-C_i^{\mathsf T}dS\,C_i\), so this contribution equals \(-\sum\Lambda_{\mu\nu}\,dS_{\mu\nu}\) with \(\Lambda=2\sum_i\epsilon_iC_iC_i^{\mathsf T}\). The total gradient \(\mathbf g_B\) is then the sum of the one-electron, Coulomb and nuclear-repulsion derivatives at fixed \(D\), this overlap term, and (2). The grid enters explicitly through (2) alone, so dropping \(\mathbf G_B\) changes \(\mathbf g_B\) by \(-\mathbf G_B\).

## Why the sum vanishes on fine grids and its parts do not

Insert \(d_Bw_A=\partial_Bw_A+\delta_{AB}\nabla w_A\) in \(\mathbf W_B\) and combine \(f\nabla w_B+w_B\nabla f=\nabla(w_Bf)\):
\[ \mathbf G_B=\sum_AQ_A[f\,\partial_Bw_A]+Q_B[\nabla(w_Bf)]. \tag{10} \]
Replace each \(Q_A\) by the integral over all space. The first part becomes \(\int f\,\partial_B\sum_Aw_A=\int f\,\partial_B1=0\). The second is the integral of a gradient, which vanishes because \(w_Bf\) is continuous and decays at infinity. On a finite grid the functions \(f\partial_Bw_A\) are sampled on different point sets, so their pointwise cancellation is lost, and \(\mathbf G_B\) is the sum of the quadrature errors of these integrands. It tends to zero for a convergent grid sequence. Equation (10) gives neither a rate nor monotonic decrease.

In the same limit, integration by parts gives
\[ \mathbf M_B\to\int w_B\nabla f=-\int f\,\nabla w_B,\qquad \mathbf W_B\to-\mathbf M_B . \tag{11} \]
For a diatomic, \(Z=s(\mu)+s(-\mu)=1\) and \(w_A=s(\mu_{AB})\). If \(p\) is iterated without end, each \(\mu\neq0\) flows to \(\pm1\), \(s\) becomes a step at the midplane \(\mu=0\), and the divergence theorem turns (11) into \(\mathbf M_A=\int f\,\mathbf n\,dS\) over that plane, with \(\mathbf n\) pointing from \(A\) towards \(B\). Where \(f<0\) on the plane, \(\mathbf M_A\) points away from \(B\) and is nonzero. An implementation that moves the points and freezes the weights therefore converges to a gradient that is wrong by \(-\mathbf W_B\). The two terms are kept or dropped together.

The opposite limit is a single atom. Then \(w=1\), \(\mathbf W=0\) and \(\mathbf T=-\mathbf M=-Q[\nabla f]\). The full gradient is zero on any grid, and the gradient without grid response is the quadrature of \(-\nabla f\). Lebedev grids are symmetric under inversion, and the gradient of an inversion-even \(f\) is odd, so \(Q[\nabla f]=0\) for such a density however coarse the radial rule. In a molecule the same argument removes from \(Q_B[\nabla(w_Bf)]\) the part of \(w_Bf\) that is even about nucleus \(B\), including a spherical core.

Two consequences follow for Born–Oppenheimer dynamics with nuclear masses \(m_B\). If the forces omit the grid response, \(m_B\ddot{\mathbf R}_B=-\mathbf g_B+\mathbf G_B\). Multiplying by \(\dot{\mathbf R}_B\), summing, and using \(\dot E=\sum\mathbf g_B\cdot\dot{\mathbf R}_B\), the kinetic energy \(K\) obeys
\[ \frac{d}{dt}(K+E)=\sum_B\mathbf G_B\cdot\dot{\mathbf R}_B , \]
so the computed energy is not a constant of the continuous-time motion. Summing the equations of motion with \(\sum\mathbf g_B=0\) and \(\sum\mathbf W_B=0\), the total momentum changes at the rate \(\sum\mathbf M_B=-\sum\mathbf T_B\).

Rotations behave differently. A rigid rotation by \(\alpha\) about \(\hat{\mathbf z}\) gives \(d\mathbf R_B/d\alpha=\hat{\mathbf z}\times\mathbf R_B\), so
\[ \frac{dE}{d\alpha}=\sum_B\mathbf g_B\cdot(\hat{\mathbf z}\times\mathbf R_B)=\hat{\mathbf z}\cdot\sum_B\mathbf R_B\times\mathbf g_B. \tag{12} \]
The offsets \(\mathbf s_g\) do not turn with the molecule, so (1) has no rotational symmetry to force this to zero, and the full gradient reproduces whatever orientation dependence the computed energy has.

## Algorithm and cost

```
T = W = M = 0
for each atom A, for each block of its points r = R_A + s:
    r_C, u_C for all C;  mu, s, s' for all pairs      (3)
    P_C, Z, w = P_A / Z
    dP[C][B] = 0
    for each ordered pair C != D:
        fac = s'(mu_CD) * product of s(mu_CE), E != C, D
        dP[C][C] += fac * dmu_CD/dR_C                 (4)
        dP[C][D] += fac * dmu_CD/dR_D
    for B != A: dw[B] = (dP[A][B] - w*sum_C dP[C][B])/Z
    dw[A] = -sum of dw[B] over B != A                 (7)
    chi, first and second derivatives; c, c^j
    rho, grad rho; f, v_rho, v_sigma, a_j; t[B]       (8)
    part[B] = sum over points of q * w * t[B]
    T[B] += part[B];  M[A] -= sum_B part[B]           (9)
    W[B] += sum over points of q * f * dw[B]
gradient = non-xc terms + T + W + M
```

For \(n_b\) basis functions and no screening, the basis term costs ten function values per basis function and four products with \(D\) per point, of order \(n_b^2\). It is needed with or without grid response. \(\mathbf M\) adds one sum per block, provided that each block holds points of a single atom or carries the owner index; sorting points in space must preserve that index. The weights cost order \(N^2\) per point. The loop as written costs order \(N^3\) per point because of the omitted-factor products. Running products from the left and from the right along each row \(C\) give all of them in order \(N\), which restores \(N^2\). Only \(\partial_BP_A\) and \(\sum_C\partial_BP_C\) enter (6), so two arrays of \(3N\) numbers per point suffice. The number of points grows as \(N\), so the unscreened weight work grows as \(N^3\).

The gradient of the discretised exchange-correlation energy is now complete, with an algorithm for its three terms and the reason why \(\mathbf W_B\) and \(\mathbf M_B\) must be kept or dropped together. What remains is the numerical stability of the weight derivatives, a test on CaF₂ against finite differences, and the ways in which the agreement can fail.
